# Kane's interband tunnelling rate from the isotropic two-band model: test program

```python
"""Interband tunnelling in a uniform field: Kane-type generation rate.

Result under test (Hartree atomic units):
  G = C F^2 sqrt(m_r/Eg) exp(-pi sqrt(m_r) Eg^(3/2) / (2 F))
  C = 1/(2 pi^3) for the exact dynamics of the isotropic two-band model,
  C = 1/(18 pi)  from the weak-field limit of first-order adiabatic theory.
Symbols: F force on an electron, Eg gap, m_r reduced electron-hole mass,
v = sqrt(Eg/(4 m_r)) interband velocity, G pairs per volume and time.
Model: H = (Eg/2) beta + v alpha.k, with two spin states in each band.
lambda = 2 Delta^2/(v F), where 2 Delta is the gap at given transverse k.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid

pi = np.pi
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
alpha = [np.kron(sx, s) for s in (sx, sy, sz)]
beta = np.kron(sz, np.eye(2))


def velocity(gap, mr):
    return np.sqrt(gap / (4 * mr))


def exponent(gap, mr, force):
    return pi * np.sqrt(mr) * gap**1.5 / (2 * force)


def rate(gap, mr, force, const=1 / (2 * pi**3)):
    return const * force**2 * np.sqrt(mr / gap) * np.exp(-exponent(gap, mr, force))


def rate_from_dynamics(gap, mr, force):
    """Evolve both valence spin states at each transverse k, then integrate."""
    v = velocity(gap, mr)
    nodes, weights = np.polynomial.legendre.leggauss(18)
    qmax = 2.3 * np.sqrt(force / v)
    q = 0.5 * qmax * (nodes + 1)
    wq = 0.5 * qmax * weights
    side = np.cos(0.3) * alpha[1] + np.sin(0.3) * alpha[2]
    fixed = 0.5 * gap * beta + v * q[:, None, None] * side
    scale = np.sqrt(v * force)
    t_end, steps = 20 / scale, 20000
    dt = 2 * t_end / steps
    delta2 = gap**2 / 4 + (v * q)**2
    start = fixed - v * force * t_end * alpha[0]
    psi = np.linalg.eigh(start)[1][:, :, :2]
    for n in range(steps):
        x = v * force * (-t_end + (n + 0.5) * dt)
        energy = np.sqrt(delta2 + x * x)
        c = np.cos(energy * dt)[:, None, None]
        s = (np.sin(energy * dt) / energy)[:, None, None]
        psi = c * psi - 1j * s * ((fixed + x * alpha[0]) @ psi)
    upper = np.linalg.eigh(fixed + v * force * t_end * alpha[0])[1][:, :, 2:]
    amp = np.conj(np.swapaxes(upper, 1, 2)) @ psi
    prob_both_spins = np.sum(abs(amp)**2, axis=(1, 2))
    return force / (2 * pi) * np.sum(wq * q * prob_both_spins) / (2 * pi)


# Reduced mass from the curvature of the numerical bands
def band_gap_at(k, gap, mr):
    e = np.linalg.eigvalsh(0.5 * gap * beta + velocity(gap, mr) * k * alpha[1])
    return e[3] - e[0]


h = 1e-3
curv = (band_gap_at(h, 1.2, 0.5) - 2 * band_gap_at(0, 1.2, 0.5)
        + band_gap_at(-h, 1.2, 0.5)) / h**2
assert abs(curv * 0.5 - 1) < 1e-4

# Full dynamics and transverse integral against the closed formula
print("Tests in model units (gap 1.2, reduced mass 0.5)")
for force in (0.7, 1.4):
    numeric = rate_from_dynamics(1.2, 0.5, force)
    formula = rate(1.2, 0.5, force)
    print(f"F = {force}: G dynamics {numeric:.6f}, formula {formula:.6f}")
    assert abs(numeric / formula - 1) < 2e-3


# Supply rate: filled one-dimensional band, field switched on at t = 0
def pulse_density_slope(mass, v, force, t1, t2):
    k0 = np.arange(-42, 12, 0.02)
    ham = v * k0[:, None, None] * sx + mass * sz
    low = np.linalg.eigh(ham)[1][:, :, 0]
    a, b = low[:, 0].copy(), low[:, 1].copy()
    dt = 0.004
    density = []
    n1, n2 = round(t1 / dt), round(t2 / dt)
    for n in range(n2):
        x = v * (k0 + force * (n + 0.5) * dt)
        energy = np.sqrt(x * x + mass**2)
        c, s = np.cos(energy * dt), np.sin(energy * dt) / energy
        a, b = (c * a - 1j * s * (mass * a + x * b),
                c * b - 1j * s * (x * a - mass * b))
        if n + 1 in (n1, n2):
            x = v * (k0 + force * (n + 1) * dt)
            energy = np.sqrt(x * x + mass**2)
            mean = (mass * (abs(a)**2 - abs(b)**2)
                    + 2 * x * np.real(np.conj(a) * b))
            excited = 0.5 * (1 + mean / energy)
            density.append(trapezoid(excited, k0) / (2 * pi))
    return (density[1] - density[0]) / (t2 - t1)


slope = pulse_density_slope(0.6, 1.0, 1.5, 8.0, 18.0)
expected = 1.5 / (2 * pi) * np.exp(-pi * 0.36 / 1.5)
print(f"1D pulse (half-gap 0.6, v 1, F 1.5): pairs/length/time {slope:.5f}")
print(f"  supply rate times crossing probability: {expected:.5f}")
assert abs(slope / expected - 1) < 5e-3


# First-order adiabatic amplitude, divided by exp(-pi lambda/4)
def first_order_scaled(lam):
    """Contour u -> u + i b in x = sinh(u); the integrand decays there."""
    d = min(1.0, (3 / lam)**(1 / 3))
    z = np.linspace(-5, 5, 100001) + 1j * (pi / 2 - d)
    phase = z / 2 + np.sinh(2 * z) / 4
    f = 0.5 / np.cosh(z) * np.exp(1j * lam * phase + pi * lam / 4)
    return trapezoid(f, z.real).real


# Same amplitude from numerical eigenvectors on the real axis
x = np.linspace(0, 40, 200001)
val, vec = np.linalg.eigh(x[:, None, None] * sx.real + sz.real)
gap_x = val[:, 1] - val[:, 0]
lower, higher = vec[:, :, 0], vec[:, :, 1]
element = higher[:, 0] * lower[:, 1] + higher[:, 1] * lower[:, 0]
coupling = abs(element) / gap_x
lam_test = 2.0
phase = lam_test * cumulative_trapezoid(gap_x / 2, x, initial=0)
direct = 2 * trapezoid(coupling * np.cos(phase), x)
shifted = first_order_scaled(lam_test) * np.exp(-pi * lam_test / 4)
print(f"First-order amplitude, lambda = 2: real axis {direct:.5f}, "
      f"contour {shifted:.5f}")
assert abs(direct - shifted) < 1e-4

lams = (8, 64, 512, 4096)
ratios = [first_order_scaled(L) / (pi / 3) for L in lams]
for L, r in zip(lams, ratios):
    print(f"lambda = {L}: first-order amplitude / weak-field limit = {r:.5f}")
assert abs(ratios[-1] - 1) < 2e-3
fall = (ratios[2] - 1) / (ratios[3] - 1)
print(f"Fall of the deviation for 8-fold lambda: {fall:.3f}")
assert abs(fall / 8**(2 / 3) - 1) < 0.03
print(f"Kane constant / exact constant: {(1/(18*pi)) / (1/(2*pi**3)):.4f}")

# Worked example: rough input sizes for the two materials
hartree_ev = pc['Hartree energy in eV'][0]
field_au = pc['atomic unit of electric field'][0]
bohr = pc['Bohr radius'][0]
time_au = pc['atomic unit of time'][0]
to_cm3s = 1 / ((100 * bohr)**3 * time_au)
print(f"1 a.u. of generation rate = {to_cm3s:.4e} cm^-3 s^-1")
materials = (("InAs-like", 0.4, 0.012), ("GaAs-like", 1.4, 0.035))
critical = []
for name, gap_ev, mr in materials:
    gap = gap_ev / hartree_ev
    v = velocity(gap, mr)
    b_field = exponent(gap, mr, 1.0)
    critical.append(b_field)
    print(f"{name}: Eg = {gap_ev} eV = {gap:.5f} Ha, m_r = {mr} m_e")
    print(f"  v = {v:.4f} a.u.; prefactor G/(F^2 exp) = "
          f"{np.sqrt(mr / gap) / (2 * pi**3):.5f} a.u.")
    print(f"  exponent times F: {b_field:.4e} a.u. = "
          f"{b_field * field_au:.3e} V/m")
    for field in (2e7, 5e7, 1e8):
        force = field / field_au
        edge = gap / (2 * force)
        # substitution x = edge sin(a) removes the square-root end points
        action = 2 * quad(lambda a: gap / 2 * np.cos(a)**2 * edge / v,
                          -pi / 2, pi / 2)[0]
        kappa_sum = 2 * quad(lambda s: np.sqrt(max(gap**2 / 4
                             - (force * s * edge)**2, 0)) * edge / v, -1, 1)[0]
        assert abs(action / kappa_sum - 1) < 1e-6
        assert abs(kappa_sum / exponent(gap, mr, force) - 1) < 1e-6
        g = rate(gap, mr, force)
        print(f"  field {field:.0e} V/m = {force:.4e} a.u.: exponent "
              f"{kappa_sum:.3f}")
        print(f"    G = {g:.3e} a.u. = {g * to_cm3s:.3e} cm^-3 s^-1")
    force = 5e7 / field_au
    lam = gap**2 / (2 * v * force)
    first = first_order_scaled(lam)**2
    change = rate(1.05 * gap, mr, force) / rate(gap, mr, force)
    print("  At 5e+07 V/m:")
    print(f"    barrier length Eg/F = {gap / force * bohr * 1e9:.2f} nm")
    print(f"    transverse 1/e width sqrt(F/(pi v)) = "
          f"{np.sqrt(force / (pi * v)):.5f} a.u.")
    print(f"    lambda = {lam:.3f}; first-order/exact probability at "
          f"k_perp = 0: {first:.4f}")
    print(f"    G with Kane constant = "
          f"{rate(gap, mr, force, 1 / (18 * pi)) * to_cm3s:.3e} cm^-3 s^-1")
    print(f"    factor in G for a gap 5% larger, m_r fixed: {change:.4f}")
print(f"Ratio of exponents, GaAs-like / InAs-like: "
      f"{critical[1] / critical[0]:.2f}")
f5 = 5e7 / field_au
g_in, g_ga = [rate(e / hartree_ev, m, f5) for _, e, m in materials]
print(f"Ratio of rates at 5e+07 V/m, InAs-like / GaAs-like: {g_in / g_ga:.3e}")
print("checks complete")
```

It prints:

```
Tests in model units (gap 1.2, reduced mass 0.5)
F = 0.7: G dynamics 0.000634, formula 0.000634
F = 1.4: G dynamics 0.007191, formula 0.007190
1D pulse (half-gap 0.6, v 1, F 1.5): pairs/length/time 0.11232
  supply rate times crossing probability: 0.11232
First-order amplitude, lambda = 2: real axis 0.24173, contour 0.24173
lambda = 8: first-order amplitude / weak-field limit = 1.05179
lambda = 64: first-order amplitude / weak-field limit = 1.01414
lambda = 512: first-order amplitude / weak-field limit = 1.00361
lambda = 4096: first-order amplitude / weak-field limit = 1.00091
Fall of the deviation for 8-fold lambda: 3.978
Kane constant / exact constant: 1.0966
1 a.u. of generation rate = 2.7899e+41 cm^-3 s^-1
InAs-like: Eg = 0.4 eV = 0.01470 Ha, m_r = 0.012 m_e
  v = 0.5534 a.u.; prefactor G/(F^2 exp) = 0.01457 a.u.
  exponent times F: 3.0667e-04 a.u. = 1.577e+08 V/m
  field 2e+07 V/m = 3.8894e-05 a.u.: exponent 7.885
    G = 8.296e-15 a.u. = 2.314e+27 cm^-3 s^-1
  field 5e+07 V/m = 9.7235e-05 a.u.: exponent 3.154
    G = 5.880e-12 a.u. = 1.640e+30 cm^-3 s^-1
  field 1e+08 V/m = 1.9447e-04 a.u.: exponent 1.577
    G = 1.138e-10 a.u. = 3.176e+31 cm^-3 s^-1
  At 5e+07 V/m:
    barrier length Eg/F = 8.00 nm
    transverse 1/e width sqrt(F/(pi v)) = 0.00748 a.u.
    lambda = 2.008; first-order/exact probability at k_perp = 0: 1.3516
    G with Kane constant = 1.799e+30 cm^-3 s^-1
    factor in G for a gap 5% larger, m_r fixed: 0.7681
GaAs-like: Eg = 1.4 eV = 0.05145 Ha, m_r = 0.035 m_e
  v = 0.6062 a.u.; prefactor G/(F^2 exp) = 0.01330 a.u.
  exponent times F: 3.4294e-03 a.u. = 1.763e+09 V/m
  field 2e+07 V/m = 3.8894e-05 a.u.: exponent 88.174
    G = 1.024e-49 a.u. = 2.856e-08 cm^-3 s^-1
  field 5e+07 V/m = 9.7235e-05 a.u.: exponent 35.270
    G = 6.056e-26 a.u. = 1.689e+16 cm^-3 s^-1
  field 1e+08 V/m = 1.9447e-04 a.u.: exponent 17.635
    G = 1.104e-17 a.u. = 3.079e+24 cm^-3 s^-1
  At 5e+07 V/m:
    barrier length Eg/F = 28.00 nm
    transverse 1/e width sqrt(F/(pi v)) = 0.00715 a.u.
    lambda = 22.453; first-order/exact probability at k_perp = 0: 1.1580
    G with Kane constant = 1.853e+16 cm^-3 s^-1
    factor in G for a gap 5% larger, m_r fixed: 0.0670
Ratio of exponents, GaAs-like / InAs-like: 11.18
Ratio of rates at 5e+07 V/m, InAs-like / GaAs-like: 9.710e+13
checks complete
```
